\section*{Resistance contrast of a phase-change cell with a crystalline leak}

\section*{The cell and its data}

A phase-change memory cell stores a bit in the resistance of a small plug. The plug is crystalline and conducting in the set state. In the reset state it should be amorphous and resistive, but here the amorphous layer leaves part of the contact uncovered.

The layer has thickness $L$ and cross-section $A$, and it fills the space between two flat metal faces at $z=0$ and $z=L$. In the reset state a fraction $f$ of the area is crystalline through the full thickness, with resistivity $\rho_c$. The remaining fraction $1-f$ is amorphous, with resistivity $\rho_a$. The walls between the phases are parallel to $z$, and the outer side of the plug is insulated. Conduction is ohmic, and each metal face is an equipotential. Define
\begin{equation}
r=\frac{\rho_a}{\rho_c},\qquad
K=\frac{R_{\rm reset}}{R_{\rm set}},
\end{equation}
where $R_{\rm set}$ is the resistance of the same layer when wholly crystalline.

The numerical data are rough values in the regime of a Ge$_2$Sb$_2$Te$_5$ cell: a round contact of diameter 100 nm, $L=30$ nm, $\rho_c=0.01$ ohm cm, $\rho_a=100$ ohm cm and a read voltage $V=0.1$ V. The leak fraction is $f=0.01$. The algebra reads the same in atomic units, where resistance is measured in $\hbar/e^2$.

\section*{Part (a): why the conductances add}

\textbf{Question.} Find the potential in the reset layer, show that it is the only solution, and deduce the total current.

\textbf{Answer.} The current density is $\mathbf J=-\sigma\nabla\phi$, with $\sigma=1/\rho$ in each phase. In a steady state $\nabla\cdot\mathbf J=0$. Put the lower face at potential $V$ and the upper face at zero, and try
\begin{equation}
\phi(z)=V\left(1-\frac zL\right).
\end{equation}
This meets both face conditions. Inside each phase $\sigma$ is constant and $\phi''=0$, so current is conserved. At the internal walls $\phi$ is continuous, because it depends on $z$ alone. The field is parallel to those walls, so the normal current vanishes on both sides of them. It vanishes at the insulated outer side for the same reason.

Suppose there were a second solution, and let $\psi$ be the difference of the two. Then $\psi=0$ on the metal faces, and no normal current belongs to $\psi$ at the outer side. Since $\nabla\cdot(\sigma\nabla\psi)=0$,
\begin{equation}
\int\sigma|\nabla\psi|^2\,d^3r
=\int\nabla\cdot(\psi\sigma\nabla\psi)\,d^3r
=\oint\psi\,\sigma\,\frac{\partial\psi}{\partial n}\,dS=0 .
\end{equation}
The contributions of the internal walls cancel, because $\psi$ and its normal current are continuous there. The integrand on the left is nowhere negative, so $\nabla\psi=0$. As $\psi$ vanishes on the faces, it vanishes everywhere.

The field is therefore $V/L$ in both phases, and the current through a face is
\begin{equation}
I=\frac VL\left[\frac{fA}{\rho_c}+\frac{(1-f)A}{\rho_a}\right].
\label{current}
\end{equation}
The two phases act as parallel resistors. The position and outline of the leak do not enter; its area does.

\section*{Part (b): the contrast}

\textbf{Question.} Derive $K$ in terms of $f$ and $r$. Show that it is about 99 when one percent of the contact stays crystalline and $r=10^4$.

\textbf{Answer.} From (\ref{current}),
\begin{equation}
R_{\rm reset}=\frac VI
=\frac{L}{A}\,\frac{1}{f/\rho_c+(1-f)/\rho_a}
=\frac{\rho_cL}{A}\,\frac{1}{f+(1-f)\rho_c/\rho_a}.
\end{equation}
The last form follows on multiplying numerator and denominator by $\rho_c$. Setting $f=1$ gives $R_{\rm set}=\rho_cL/A$. Division yields
\begin{equation}
K=\frac{1}{f+(1-f)/r}=\frac{r}{1+f(r-1)},
\label{contrast}
\end{equation}
where the second form comes from multiplying through by $r$ and using $fr+1-f=1+f(r-1)$. For the given values,
\begin{equation}
K=\frac{1}{0.01+0.99\times10^{-4}}=\frac1{0.010099}=99.02 .
\end{equation}

Two limits fix the meaning of the formula. For $f\to0$ the contrast is $r=10^4$, and for $f\to1$ it is 1. One percent of the area has thus removed about 99 percent of the contrast.

The conduction equation was also solved numerically on an axisymmetric grid of 1 nm, without assuming a linear potential. A central column of radius 5 nm gave $K=99.0197$. A ring between radii 12 and 13 nm has the same area, since $13^2-12^2=5^2$, and gave the same value.

\section*{Part (c): what controls the contrast}

\textbf{Question.} Find the share of the current carried by the leak, and the limit of $K$ for a very resistive glass. How large may the leak be if the contrast is to stay at $r/2$, or at 1000? Compare with a layer in which one percent of the thickness, instead of the area, is crystalline.

\textbf{Answer.} The leak's share is the first term of (\ref{current}) divided by the sum. Multiplying both by $\rho_a$ gives
\begin{equation}
\frac{I_{\rm leak}}{I}=\frac{fr}{fr+1-f}=\frac{100}{100.99}=0.9902 .
\end{equation}
The amorphous 99 percent of the area carries about one percent of the current. Making the glass more resistive can remove only that remainder: at fixed $f$, letting $r\to\infty$ in (\ref{contrast}) gives $K\to1/f=100$.

The area of the leak matters far more. Differentiating $\ln K=\ln r-\ln[1+f(r-1)]$ gives
\begin{equation}
\frac{d\ln K}{d\ln f}=-\frac{f(r-1)}{1+f(r-1)}=-\frac{99.99}{100.99}=-0.990 .
\end{equation}
For small changes, a leak area larger by 1 percent lowers the contrast by about 1 percent.

To find the leak that gives a chosen contrast, solve (\ref{contrast}) for $f$. From $1+f(r-1)=r/K$,
\begin{equation}
f=\frac{r/K-1}{r-1}.
\end{equation}
For $K=r/2$ this is $f=1/(r-1)=1.0001\times10^{-4}$. On the contact of the example, whose area is 7854 nm$^2$, that is 0.785 nm$^2$. Such a column is only a few atoms wide, so a bulk resistivity cannot be trusted for it; the number shows how little crystal the ohmic model tolerates. For $K=1000$ one needs $f=9/9999=9.0\times10^{-4}$, about 7 nm$^2$.

If instead a fraction $f$ of the thickness is crystalline over the whole area, the same current crosses both phases and resistances add:
\begin{equation}
K_{\rm stack}=\frac{f\rho_cL/A+(1-f)\rho_aL/A}{\rho_cL/A}
=f+(1-f)r=9900.01 .
\end{equation}
The volume of crystal is the same in both cases, but the contrasts differ by a factor of 100. What matters is whether the crystal connects the two electrodes. Averaging the resistivity over the area would give this second number for the first geometry, which is wrong because it adds resistances where conductances add.

\section*{Part (d): resistances and currents}

\textbf{Question.} Evaluate the resistances and the read currents of the example.

\textbf{Answer.} The area is $A=\pi(50\ {\rm nm})^2=7.854\times10^{-11}$ cm$^2$, so
\begin{equation}
R_{\rm set}=\frac{(0.01\ {\rm ohm\,cm})(3\times10^{-6}\ {\rm cm})}
{7.854\times10^{-11}\ {\rm cm^2}}=0.382\ {\rm kohm}.
\end{equation}
A fully amorphous layer would have $10^4$ times this resistance, 3820 kohm. With the leak,
\begin{equation}
R_{\rm reset}=99.02\times0.382\ {\rm kohm}=37.8\ {\rm kohm},
\end{equation}
which is $9.21\,\hbar/e^2$ in atomic units. At 0.1 V the leaky cell passes 2.64 $\mu$A, where the fully amorphous one would pass 0.026 $\mu$A.

\section*{Part (e): resistance in series}

\textbf{Question.} The contrast seen at the terminals includes whatever lies in series with the layer. Treat (i) an external resistance of 1 kohm, and (ii) a further 30 nm of crystalline material, of the same diameter, between the layer and the top metal. For (ii), find a lower bound on the contrast.

\textbf{Answer.} (i) The resistor adds to both states:
\begin{equation}
K_{\rm ext}=\frac{37.82+1}{0.382+1}=28.1 .
\end{equation}
The set state suffers, because its own resistance is smaller than the resistor.

(ii) The upper boundary of the layer is no longer a metal face. Current leaving the narrow leak spreads out in the crystal above, so this boundary is not an equipotential and part (a) does not apply. A bound follows from the Joule heat. Let $\phi$ be the true potential and $\phi+\eta$ a trial with the same electrode values, so that $\eta=0$ on the electrodes. Then
\begin{equation}
\int\sigma|\nabla(\phi+\eta)|^2d^3r
=\int\sigma|\nabla\phi|^2d^3r+2\int\sigma\nabla\phi\cdot\nabla\eta\,d^3r
+\int\sigma|\nabla\eta|^2d^3r .
\end{equation}
The middle term equals $2\oint\eta\,\sigma\,\partial_n\phi\,dS$, because $\nabla\cdot(\sigma\nabla\phi)=0$. It vanishes, since $\eta=0$ on the electrodes and no current crosses the insulated side. The last term is not negative. The true heat, $V^2/R$, is therefore the smallest.

Take a trial that falls linearly by $V_1$ across the layer and by $V-V_1$ across the crystal above, whose resistance is also $R_{\rm set}$. Its heat is
\begin{equation}
P=\frac{V_1^2}{R_{\rm reset}}+\frac{(V-V_1)^2}{R_{\rm set}} .
\end{equation}
Setting $dP/dV_1=0$ gives $V_1/R_{\rm reset}=(V-V_1)/R_{\rm set}$, hence $V_1=VR_{\rm reset}/(R_{\rm reset}+R_{\rm set})$. Substitution gives $P=V^2/(R_{\rm reset}+R_{\rm set})$. Since $V^2/R\le P$, the true resistance obeys $R\ge R_{\rm reset}+R_{\rm set}$. The wholly crystalline reference is now $2R_{\rm set}$, so
\begin{equation}
K_{\rm above}\ge\frac{R_{\rm reset}+R_{\rm set}}{2R_{\rm set}}=\frac{K+1}{2}=50.0 .
\end{equation}
The bound is the value for an interface shorted by a metal sheet. For a central round leak of radius 5 nm, the numerical field solution without the sheet gives 55.9 on a 0.5 nm grid and 55.8 on a 0.25 nm grid. Unlike in part (a), the position and outline of the leak matter here, because they change how the current spreads. The excess over the bound corresponds to $(55.83-50.01)\times2\times0.382=4.4$ kohm. This is the spreading resistance that the sheet would remove.

\section*{Part (f): temperature, field and self-heating}

\textbf{Question.} Estimate the effect on $K$ of (i) use at 358 K instead of 300 K, if the amorphous resistivity is activated with $E_a=0.30$ eV and the crystalline one is held fixed; (ii) field-assisted hopping with a hop length $a=5$ nm. (iii) Estimate the heating of the leak for a thermal conductivity $\kappa=0.5$ W/(m K).

\textbf{Answer.} (i) With $\rho_a\propto\exp(E_a/k_BT)$,
\begin{equation}
r(358\ {\rm K})=10^4\exp\left[\frac{E_a}{k_B}
\left(\frac1{358\ {\rm K}}-\frac1{300\ {\rm K}}\right)\right]
=10^4\,e^{-1.88}=1526 .
\end{equation}
Equation (\ref{contrast}) then gives $K=93.9$. Without the leak the contrast would fall from $10^4$ to 1526. With it the fall is about 5 percent, since the leak carries most of the current at both temperatures.

(ii) The read field is $F=V/L=0.033$ MV/cm. It lowers the barrier for a forward hop by $eFa/2$ and raises it by the same amount for a backward hop. The net rate is proportional to
\begin{equation}
e^{-(E_a-eFa/2)/k_BT}-e^{-(E_a+eFa/2)/k_BT}
=2e^{-E_a/k_BT}\sinh x,\qquad x=\frac{eFa}{2k_BT}.
\end{equation}
Ohm's law keeps the linear term, $\sinh x\approx x$, so the amorphous conductivity is raised by the factor $\sinh x/x$. At 300 K, $x=0.0167/(2\times0.0259)=0.322$ and the factor is 1.017. It acts on the one percent of current that flows in the glass, and $K$ moves from 99.02 to 99.00. Threshold switching, taken at a rough field of 0.5 MV/cm, would need 1.5 V across this layer, fifteen times the read voltage. This compares fields only. The Joule heat in the leak, treated next, grows as $V^2$ and would be 225 times larger at 1.5 V, so the ohmic model with fixed resistivities cannot be carried to that voltage.

(iii) Let the heat leave through the ends of the leak alone, with the electrodes held at ambient temperature. The temperature rise $\theta$ obeys
\begin{equation}
\kappa\,\theta''+\frac{1}{\rho_c}\left(\frac VL\right)^2=0,\qquad
\theta(0)=\theta(L)=0 .
\end{equation}
Integrating twice gives $\theta=V^2z(L-z)/(2\rho_c\kappa L^2)$. The maximum is at $z=L/2$, where $z(L-z)=L^2/4$:
\begin{equation}
\theta_{\max}=\frac{V^2}{8\rho_c\kappa}
=\frac{(0.1\ {\rm V})^2}{8(0.01\ {\rm ohm\,cm})(0.005\ {\rm W/(cm\,K)})}=25\ {\rm K}.
\end{equation}
This is an upper estimate for these material values and cold electrodes. The leak is narrower than it is long, so heat lost sideways into the cooler glass can reduce the rise several-fold. Any change of $\rho_c$ with temperature is left out here.

\section*{Part (g): how far the model can be trusted}

\textbf{Question.} Examine the contacts, tunnelling, and the use of a bulk resistivity in the leak. Then set the result beside a real cell.

\textbf{Answer.} \emph{Contacts.} Let each face have a contact resistivity $\rho_k=10^{-8}$ ohm cm$^2$. If sideways current is neglected, each path gains $2\rho_k$ per unit area. The crystalline path rises from $\rho_cL=3\times10^{-8}$ to $5\times10^{-8}$ ohm cm$^2$, in the set state and in the leak alike. The amorphous path stays near $3\times10^{-4}$ ohm cm$^2$. The effective ratio is then about 6000, and (\ref{contrast}) gives $K\approx98.4$. The field solution, which includes the sideways current, gives 98.3. The resistances themselves change a good deal, but their ratio hardly does. The external resistor of part (e) acts differently because it is shared by all paths.

\emph{Tunnelling.} For a barrier of 0.30 eV and the free electron mass $m$, the probability of crossing the whole layer in one step falls as $\exp(-2L\sqrt{2mE_a}/\hbar)=e^{-168}$. This is negligible. Hopping between traps is a separate process, already contained in $\rho_a$.

\emph{Bulk resistivity.} Take a rough carrier density $n=10^{20}$ cm$^{-3}$ in one isotropic band with the free mass. The mobility is $\mu=1/(en\rho_c)=6.2$ cm$^2$/Vs. With $k_F=(3\pi^2n)^{1/3}$, the zero-temperature estimate of the mean free path is $\ell=\hbar k_F\mu/e=0.59$ nm, well below the leak diameter of 10 nm. The Fermi wavelength, 4.4 nm, is not far below it, and $k_F\ell=0.85$ is too small for a picture of free flight between collisions. The Fermi energy, 0.079 eV, is about three times $k_BT$, so the carriers are only moderately degenerate. These scales do not show that the leak has the bulk resistivity.

The consequence can be sized. If the leak has resistivity $g\rho_c$ while the set state keeps $\rho_c$, the first term of (\ref{current}) is divided by $g$, and
\begin{equation}
K=\frac1{f/g+(1-f)/r}.
\end{equation}
For $g=2$ this is $1/(0.005+0.000099)=196$. As long as the leak carries most of the current, the contrast is nearly proportional to the resistivity of the leak, so the figure 99 is no more certain than that resistivity.

\emph{The real case.} The resistivities are rough values for Ge$_2$Sb$_2$Te$_5$, whose crystalline resistivity depends strongly on crystal structure and annealing. A contact 100 nm wide is large for a scaled cell. In a mushroom cell, a narrow heater touches a wider phase-change film, and the amorphous region is a dome with crystal above it. Such a cell breaks the assumptions of uniform thickness and of two metal faces. The dome was not computed. For the plug treated here with a central round leak, 30 nm of crystal above the layer moves the contrast from 99 to 56, and a series resistance of 1 kohm moves it to 28. The value 99 therefore belongs to the layer between metal faces, with a leak that has the bulk crystalline resistivity. The numerical output lists the values used.

\section*{Table of computed values}
\begin{verbatim}
plug diameter: 100 nm; layer thickness: 30 nm
contact area: 7854 nm2; leak radius: 5.00 nm
crystalline resistivity: 0.01 ohm cm
amorphous resistivity: 100 ohm cm
resistivity ratio r: 10000; leak fraction f: 0.01
denominator f+(1-f)/r: 0.010099
contrast K, formula: 99.0197
contrast K, field solution, column: 99.0197
contrast K, field solution, ring: 99.0197
limit of K for very large r: 100.00
wrong value from averaged resistivity: 9900.01
leak share of current: 99.02 percent
crystalline layer resistance: 0.3820 kohm
fully amorphous resistance: 3819.7 kohm
leaky reset resistance: 37.82 kohm
leaky reset resistance: 9.207 hbar/e2 (atomic units)
read voltage: 0.10 V; leaky current: 2.644 uA
fully amorphous read current: 0.02618 uA
leak fraction halving the contrast: 1.0001e-04
leak area halving the contrast: 0.785 nm2
external resistance: 1.0 kohm; contrast with it: 28.09
30 nm crystal above, shorted interface: contrast 50.01
30 nm crystal above, field, 0.50 nm grid: contrast 55.90
30 nm crystal above, field, 0.25 nm grid: contrast 55.83
contact resistivity per face: 1.0e-08 ohm cm2
contrast with contact resistance: 98.34
activation energy: 0.30 eV; room: 300 K; hot: 358 K
hot resistivity ratio: 1526; hot contrast: 93.91
read field: 0.0333 MV/cm
rough threshold field: 0.50 MV/cm
threshold voltage for this layer: 1.50 V
hop length: 5.0 nm; x: 0.3223; sinh(x)/x: 1.0174
contrast with field-assisted hopping: 99.003
thermal conductivity: 0.50 W/(m K)
peak self-heating of leak, upper estimate: 25.0 K
tunnelling decay exponent: 168 (dimensionless)
carrier density: 1.0e+20 cm-3
carrier mobility: 6.24 cm2/Vs
mean free path: 0.59 nm
k_F times mean free path: 0.85 (dimensionless)
Fermi wavelength: 4.38 nm
Fermi energy: 0.0786 eV; k_B T: 0.0259 eV
\end{verbatim}
